**Gate capacitance and apparent mobility of a narrow ribbon on thick oxide**

A long equipotential ribbon of width $W$ on oxide of thickness $t$ has a gate capacitance per length $C_l$ above the plate value $C_{\rm pp}=\varepsilon_{\rm ox}W/t$, and mobility extracted with $C_{\rm pp}$ is too large by $C_l/C_{\rm pp}$ in a long channel with ideal contacts. For $W\ll t$, $C_l=\pi(\varepsilon_{\rm top}+\varepsilon_{\rm ox})/[\ln(8t/W)+S]$, where $\varepsilon_{\rm ox}$ and $\varepsilon_{\rm top}$ are the permittivities of the oxide and of the medium above, and $S$ is a sum over image charges. The program asserts that the image kernel agrees with its Fourier integral and that the integral equation agrees within 1% with a grid solution of Laplace's equation in four cases. It also asserts the narrow formula's value and quadratic error, the bound $C_l>C_{\rm pp}$ for fifteen combinations of width and cover, and the mobility ratio from a numerical transfer curve with quantum capacitance. A three-dimensional solution must show that source and drain pads lower the effective capacitance, and less so in a longer channel. For a 50 nm ribbon on 300 nm SiO$_2$ under air, the output gives $C_l/C_{\rm pp}=6.65$, and a true mobility of 30 cm²/Vs is extracted as 199 cm²/Vs. Pads reduce the capacitance ratio to 6.0 for a 5 µm channel.

## Verification by program

```python
"""Gate capacitance of a narrow ribbon on thick oxide.

Result under test: a long equipotential ribbon (width W) on oxide (thickness t,
relative permittivity eps_ox) above a gate, with eps_top above the ribbon, has
C_l > C_pp = eps0*eps_ox*W/t, and for W << t
    C_l = pi*eps0*(eps_top+eps_ox) / (ln(8t/W) + S),
    S = (1+b)*sum_{n>=2} (-b)^(n-1) ln(n),  b=(eps_ox-eps_top)/(eps_ox+eps_top).
Mobility extracted with C_pp is then too large by C_l/C_pp (long channel).
Capacitances per length inside the functions are in units of eps0.
Lengths are in nm in the grid solvers and in units of t in the integral equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

EPS_OX = 3.9


def image_terms(eps_top):
    b = (EPS_OX - eps_top) / (EPS_OX + eps_top)
    count = 1 if abs(b) < 1e-12 else int(np.ceil(np.log(1e-14) / np.log(abs(b)))) + 1
    n = np.arange(1, count + 1)
    return b, n, (1 + b) * (-b) ** (n - 1.0)


def kernel_images(x, eps_top):
    b, n, weight = image_terms(eps_top)
    total = -np.log(x**2) + np.sum(weight * np.log(x**2 + 4.0 * n**2))
    return total / (2 * np.pi * (eps_top + EPS_OX))


def kernel_fourier(x, eps_top):
    def response(k):
        k = max(k, 1e-12)
        return np.tanh(k) / (k * (eps_top * np.tanh(k) + EPS_OX))
    return quad(response, 0, np.inf, weight='cos', wvar=x, limlst=200)[0] / np.pi


def strip_integral(w_over_t, eps_top=1.0, size=301):
    """Capacitance and centre-to-mean density ratio from the integral equation."""
    a = w_over_t / 2
    theta = (np.arange(size) + 0.5) * np.pi / size
    x = a * np.cos(theta)
    order = np.arange(1, size)
    cheb = np.cos(np.outer(theta, order))
    matrix = 2 * (np.log(2 / a) + (cheb * (2.0 / order)) @ cheb.T)
    dist2 = (x[:, None] - x[None, :]) ** 2
    b, n, weight = image_terms(eps_top)
    for m, wt in zip(n, weight):
        matrix += wt * np.log(dist2 + 4.0 * m**2)
    q = np.linalg.solve(matrix, np.ones(size))
    cap = 2 * np.pi * (eps_top + EPS_OX) * q.sum()
    return cap, 2 * size * q[size // 2] / (np.pi * q.sum())


def narrow_sum(eps_top=1.0):
    b, n, weight = image_terms(eps_top)
    return np.sum(weight * np.log(n))


def strip_narrow(w_over_t, eps_top=1.0):
    return np.pi * (eps_top + EPS_OX) / (np.log(8 / w_over_t) + narrow_sum(eps_top))


def excess_ratio(w_over_t, eps_top=1.0):
    return strip_integral(w_over_t, eps_top)[0] / (EPS_OX * w_over_t)


# ---- finite-volume Laplace solvers: no Green function is used here ----
def graded(total, first, growth):
    count = int(np.ceil(np.log(1 + total * (growth - 1) / first) / np.log(growth)))
    steps = growth ** np.arange(count)
    return np.concatenate([[0.0], np.cumsum(steps)]) * total / steps.sum()


def two_sided(centre, below, above, first, growth):
    left = (centre - graded(below, first, growth))[:0:-1]
    return np.concatenate([left, centre + graded(above, first, growth)])


def line_matrices(nodes, eps=None):
    h = np.diff(nodes)
    eps = np.ones_like(h) if eps is None else eps
    g = eps / h
    main = np.zeros(len(nodes))
    mass = np.zeros(len(nodes))
    main[:-1] += g
    main[1:] += g
    mass[:-1] += eps * h / 2
    mass[1:] += eps * h / 2
    return diags([main, -g, -g], [0, 1, -1]), diags([mass], [0]), mass


def layer_eps(z, eps_top):
    return np.where((z[1:] + z[:-1]) / 2 < 0, EPS_OX, eps_top)


def conjugate_gradient(matrix, rhs):
    inv_diag = 1 / matrix.diagonal()
    x = np.zeros_like(rhs)
    r = rhs.copy()
    s = inv_diag * r
    p = s.copy()
    rs = r @ s
    target = rs * 1e-18
    for _ in range(12000):
        ap = matrix @ p
        step = rs / (p @ ap)
        x += step * p
        r -= step * ap
        s = inv_diag * r
        new = r @ s
        if new < target:
            return x
        p = s + (new / rs) * p
        rs = new
    raise RuntimeError("conjugate gradient did not converge")


def solve_laplace(matrix, raised, grounded, direct):
    """Potential with value 1 on raised nodes and 0 on grounded nodes."""
    matrix = matrix.tocsr()
    phi = raised.astype(float)
    free = np.flatnonzero(~(raised | grounded))
    rhs = -(matrix @ phi)[free]
    block = matrix[free][:, free]
    phi[free] = spsolve(block.tocsc(), rhs) if direct else conjugate_gradient(block, rhs)
    return phi, matrix @ phi


def strip_grid(x, z, half, eps_top=1.0):
    kx, mx, _ = line_matrices(x)
    kz, mz, _ = line_matrices(z, layer_eps(z, eps_top))
    xx, zz = np.meshgrid(x, z, indexing='ij')
    ribbon = ((np.abs(zz) < 1e-9) & (xx <= half + 1e-9)).ravel()
    gate = (zz == z[0]).ravel()
    phi, charge = solve_laplace(kron(kx, mz) + kron(mx, kz), ribbon, gate, True)
    return 2 * charge[ribbon].sum(), phi.reshape(xx.shape)


def ribbon_with_pads(width, thick, length):
    """Effective capacitance / long-ribbon value on the same x,z grid."""
    half, far = width / 2, 20000.0
    x = two_sided(half, half, far, 1.0, 1.4)
    z = two_sided(0.0, thick, far, 1.0, 1.4)
    y = two_sided(length / 2, length / 2, far, 10.0, 1.4)
    kx, mx, _ = line_matrices(x)
    ky, my, y_mass = line_matrices(y)
    kz, mz, _ = line_matrices(z, layer_eps(z, 1.0))
    matrix = (kron(kron(kx, my), mz) + kron(kron(mx, ky), mz)
              + kron(kron(mx, my), kz))
    xx, yy, zz = np.meshgrid(x, y, z, indexing='ij')
    surface = np.abs(zz) < 1e-9
    metal = surface & ((xx <= half + 1e-9) | (yy >= length / 2 - 1e-9))
    phi, charge = solve_laplace(matrix, metal.ravel(), (zz == z[0]).ravel(), False)
    charge = charge.reshape(xx.shape)
    k0 = int(np.argmin(np.abs(z)))
    local = 2 * charge[x <= half + 1e-9, :, k0].sum(axis=0) / y_mass
    channel = y <= length / 2 + 1e-9
    yc, inv = y[channel], 1 / local[channel]
    integral = np.sum((inv[1:] + inv[:-1]) / 2 * np.diff(yc))
    reference = strip_grid(x, z, half)[0]
    return (length / 2) / integral / reference, local[0] / reference


# ---- example: rough typical values for a MoS2 ribbon on SiO2 ----
W, T_OX, LENGTH = 50.0, 300.0, 5000.0          # nm
OVERDRIVE, TEMP, MU = 10.0, 300.0, 30.0        # V, K, cm2/Vs
MASS, DEGENERACY = 0.5, 4                      # electron masses, spin x valley
BARRIER, OX_MASS, E_BREAK = 3.0, 0.4, 10.0     # eV, electron masses, MV/cm
TRAPS, R_CONTACT, POWER = 1e12, 10.0, 0.2      # 1/(eV cm2), kOhm um, exponent
e, hbar, kB = const.e, const.hbar, const.k

# Image kernel against its Fourier integral.
for eps_top in (1.0, 3.9, 25.0):
    for x in (0.7, 2.0):
        assert abs(kernel_images(x, eps_top) - kernel_fourier(x, eps_top)) < 1e-6

# Integral equation against the Laplace equation on a grid.
worst = 0.0
for width, eps_top in ((W, 1.0), (300.0, 1.0), (3000.0, 1.0), (W, 25.0)):
    gx = two_sided(width / 2, width / 2, 20000.0, 0.02, 1.12)
    gz = two_sided(0.0, T_OX, 20000.0, 0.02, 1.12)
    grid_cap, grid_phi = strip_grid(gx, gz, width / 2, eps_top)
    dev = abs(grid_cap / strip_integral(width / T_OX, eps_top)[0] - 1)
    worst = max(worst, dev)
    if width == W and eps_top == 1.0:
        cap_grid, phi, x_grid, z_grid = grid_cap, grid_phi, gx, gz
assert worst < 0.01   # graded-grid discretization and finite outer box

# Narrow-ribbon formula: value and quadratic order of the error in 1/C.
cap, centre_ratio = strip_integral(W / T_OX)
cap_narrow = strip_narrow(W / T_OX)
assert abs(cap_narrow / cap - 1) < 0.01
err = [1 / strip_integral(r)[0] - 1 / strip_narrow(r) for r in (0.2, 0.1)]
assert 3.8 < err[0] / err[1] < 4.2
assert abs(centre_ratio / (2 / np.pi) - 1) < 0.02

# Plate value is a lower bound for every width and cover tried.
for eps_top in (1.0, 3.9, 25.0):
    for r in (0.01, 0.1, 1.0, 10.0, 60.0):
        assert excess_ratio(r, eps_top) > 1

# Charge and mobility, with thermal occupation and quantum capacitance.
ratio = excess_ratio(W / T_OX)
c_line = cap * const.epsilon_0                         # F/m
c_plate = EPS_OX * const.epsilon_0 * W / T_OX          # F/m
w_m, l_m = W * 1e-9, LENGTH * 1e-9
density = c_line * OVERDRIVE / (e * w_m)               # 1/m2
density_plate = c_plate * OVERDRIVE / (e * w_m)
dos = DEGENERACY * MASS * const.m_e / (2 * np.pi * hbar**2)
thermal = dos * kB * TEMP


def gate_voltage(n):
    return e * n * w_m / c_line + kB * TEMP / e * np.log(np.expm1(n / thermal))


def conductance(vg):
    n = brentq(lambda v: gate_voltage(v) - vg, density / 10, density * 10,
               xtol=1e3, rtol=1e-13)
    return e * n * MU * 1e-4 * w_m / l_m


v0, dv = gate_voltage(density), 0.05
gm = (conductance(v0 + dv) - conductance(v0 - dv)) / (2 * dv)
mu_plate = gm * l_m / c_plate * 1e4
mu_correct = gm * l_m / c_line * 1e4
assert abs(mu_plate / (MU * ratio) - 1) < 0.01

# Screening by source and drain pads.
pads_5, middle_5 = ribbon_with_pads(W, T_OX, LENGTH)
pads_20, middle_20 = ribbon_with_pads(W, T_OX, 4 * LENGTH)
assert 1 / ratio < pads_5 < pads_20 < 1

# Sizes of other neglected effects.
c_quantum = e**2 * dos * (1 - np.exp(-density / thermal))      # F/m2
c_trap = e * TRAPS * 1e4
trap_factor = c_quantum / (c_quantum + c_trap)
confinement = (np.pi * hbar / w_m) ** 2 / (2 * MASS * const.m_e) / e * 1e3
r_channel = l_m / (MU * 1e-4 * c_line * OVERDRIVE)
r_contacts = 2 * R_CONTACT * 1e3 * 1e-6 / w_m
contact_factor = (r_channel / (r_channel + r_contacts)) ** 2
moment = (2 / np.pi) ** (1 + POWER) * quad(lambda a: np.cos(a) ** (-POWER),
                                          0, np.pi / 2)[0]
k0 = int(np.argmin(np.abs(z_grid)))
field = (OVERDRIVE * (phi[0, k0] - phi[0, k0 - 1])
         / (z_grid[k0] - z_grid[k0 - 1]) * 10)                 # V/nm to MV/cm
edge_zone = W / 2 * (1 - np.sqrt(1 - (field / E_BREAK) ** 2))
edge = int(np.argmin(np.abs(x_grid - W / 2)))
depth = np.linspace(0, T_OX, 30001)
drop = OVERDRIVE * (1 - np.interp(-depth, z_grid[:k0 + 1], phi[edge, :k0 + 1]))
height = np.maximum(BARRIER - drop, 0)
decay = 2 * np.sqrt(2 * OX_MASS * const.m_e * height * e) / hbar * 1e-9
wkb = np.sum((decay[1:] + decay[:-1]) / 2 * np.diff(depth))
exit_depth = depth[np.argmax(height <= 0)]

print(f"ribbon width {W:.0f} nm, oxide {T_OX:.0f} nm, length {LENGTH:.0f} nm")
print(f"overdrive {OVERDRIVE:.0f} V, temperature {TEMP:.0f} K")
print(f"oxide relative permittivity {EPS_OX}, true mobility {MU:.0f} cm2/Vs")
print(f"electron mass {MASS} m_e, degeneracy {DEGENERACY}")
print(f"beta {image_terms(1.0)[0]:.4f}, image sum S {narrow_sum():.4f}")
print(f"ln(8t/W) {np.log(8 * T_OX / W):.4f}")
print(f"C plate {c_plate * 1e12:.3f} pF/m")
print(f"C integral equation {c_line * 1e12:.3f} pF/m")
print(f"C narrow formula {cap_narrow * const.epsilon_0 * 1e12:.3f} pF/m")
print(f"C Laplace grid {cap_grid * const.epsilon_0 * 1e12:.3f} pF/m")
print(f"worst grid/integral deviation, 4 cases {100 * worst:.3f} %")
print(f"1/C error ratio on halving W/t {err[0] / err[1]:.3f}")
print(f"C_l/C_pp {ratio:.3f}")
print(f"mean density, full {density * 1e-16:.3f} 1e12/cm2")
print(f"mean density, plate {density_plate * 1e-16:.3f} 1e12/cm2")
print(f"centre/mean density {centre_ratio:.4f} (2/pi = {2 / np.pi:.4f})")
print(f"transconductance/drain voltage {gm * 1e9:.3f} nS/V")
print(f"mobility extracted with plate C {mu_plate:.1f} cm2/Vs")
print(f"mobility extracted with C_l {mu_correct:.2f} cm2/Vs")
print("width (nm), C_l/C_pp, apparent mobility (cm2/Vs):")
for width in (20, 50, 100, 300, 1000, 3000, 10000):
    r = excess_ratio(width / T_OX)
    print(f"  {width:6d}  {r:7.3f}  {MU * r:7.1f}")
for excess in (0.10, 0.05):
    r = brentq(lambda s: excess_ratio(s) - 1 - excess, 3, 100, xtol=1e-3)
    print(f"width for {100 * excess:.0f} % excess {r * T_OX / 1000:.2f} um (W/t {r:.1f})")
print(f"C_l/C_pp, same ribbon on 10 nm oxide {excess_ratio(W / 10):.3f}")
print(f"pads, L 5 um: C_eff/C_l {pads_5:.3f}, C_eff/C_pp {pads_5 * ratio:.2f}")
print(f"pads, L 20 um: C_eff/C_l {pads_20:.3f}, C_eff/C_pp {pads_20 * ratio:.2f}")
print(f"pads, mid-channel c/C_l: 5 um {middle_5:.3f}, 20 um {middle_20:.3f}")
print(f"gate capacitance per area {c_line / w_m * 100:.4f} uF/cm2")
print(f"quantum capacitance {c_quantum * 100:.2f} uF/cm2")
print(f"lateral confinement energy {confinement:.3f} meV")
print(f"thermal energy {kB * TEMP / e * 1e3:.2f} meV")
print(f"trap density {TRAPS:.0e} 1/(eV cm2): mobility factor {trap_factor:.4f}")
print(f"contact resistance {R_CONTACT:.0f} kOhm um per contact")
print(f"channel {r_channel * 1e-6:.3f} MOhm, contacts {r_contacts * 1e-6:.3f} MOhm")
print(f"two-probe mobility factor from gate-independent contacts {contact_factor:.3f}")
print(f"mobility ~ n^{POWER}: extra factor for ideal edge profile {(1 + POWER) * moment:.3f}")
print(f"oxide field below ribbon centre {field:.3f} MV/cm")
print(f"mean field V/t {OVERDRIVE / T_OX * 10:.3f} MV/cm")
print(f"edge zone above {E_BREAK:.0f} MV/cm {edge_zone:.3f} nm")
print(f"oxide barrier {BARRIER} eV, oxide mass {OX_MASS} m_e")
print(f"edge tunnelling, path straight down: exit depth {exit_depth:.1f} nm, exponent {wkb:.0f}")
print("checks complete")
```

It prints:

```
ribbon width 50 nm, oxide 300 nm, length 5000 nm
overdrive 10 V, temperature 300 K
oxide relative permittivity 3.9, true mobility 30 cm2/Vs
electron mass 0.5 m_e, degeneracy 4
beta 0.5918, image sum S -0.3093
ln(8t/W) 3.8712
C plate 5.755 pF/m
C integral equation 38.253 pF/m
C narrow formula 38.266 pF/m
C Laplace grid 38.301 pF/m
worst grid/integral deviation, 4 cases 0.125 %
1/C error ratio on halving W/t 3.989
C_l/C_pp 6.647
mean density, full 4.775 1e12/cm2
mean density, plate 0.718 1e12/cm2
centre/mean density 0.6374 (2/pi = 0.6366)
transconductance/drain voltage 22.879 nS/V
mobility extracted with plate C 198.8 cm2/Vs
mobility extracted with C_l 29.90 cm2/Vs
width (nm), C_l/C_pp, apparent mobility (cm2/Vs):
      20   13.221    396.6
      50    6.647    199.4
     100    4.121    123.6
     300    2.180     65.4
    1000    1.396     41.9
    3000    1.147     34.4
   10000    1.050     31.5
width for 10 % excess 4.60 um (W/t 15.3)
width for 5 % excess 9.91 um (W/t 33.0)
C_l/C_pp, same ribbon on 10 nm oxide 1.275
pads, L 5 um: C_eff/C_l 0.907, C_eff/C_pp 6.03
pads, L 20 um: C_eff/C_l 0.972, C_eff/C_pp 6.46
pads, mid-channel c/C_l: 5 um 0.979, 20 um 0.996
gate capacitance per area 0.0765 uF/cm2
quantum capacitance 23.92 uF/cm2
lateral confinement energy 0.301 meV
thermal energy 25.85 meV
trap density 1e+12 1/(eV cm2): mobility factor 0.9933
contact resistance 10 kOhm um per contact
channel 4.357 MOhm, contacts 0.400 MOhm
two-probe mobility factor from gate-independent contacts 0.839
mobility ~ n^0.2: extra factor for ideal edge profile 1.284
oxide field below ribbon centre 1.140 MV/cm
mean field V/t 0.333 MV/cm
edge zone above 10 MV/cm 0.163 nm
oxide barrier 3.0 eV, oxide mass 0.4 m_e
edge tunnelling, path straight down: exit depth 24.7 nm, exponent 152
checks complete
```
